\section*{Diamond-lattice $sp^3$ bands at $\Gamma$ and $X$: problems with solutions}

\textbf{Premises and conventions.} Each atom carries one $s$ and three $p$ orbitals, all orthonormal. Their on-site energies are $E_s$ and $E_p$. Hopping joins nearest neighbours and is of two-centre form, and spin--orbit coupling is left out. Degeneracies are counted without spin. The cubic lattice constant is $a$. An atom $A$ at the origin has four neighbours $B$ at
\begin{equation}
\mathbf d_j=\frac a4\,\boldsymbol\sigma_j,\qquad
\boldsymbol\sigma_j=(1,1,1),\ (1,-1,-1),\ (-1,1,-1),\ (-1,-1,1).
\label{bonds}
\end{equation}
For a bond from a first to a second atom with direction cosines $(l,m,n)$, the Slater--Koster elements are
\begin{equation}
\begin{aligned}
\langle s|H|s\rangle&=V_{ss\sigma}, &
\langle s|H|x\rangle&=l\,V_{sp\sigma}, &
\langle x|H|s\rangle&=-l\,V_{sp\sigma},\\
\langle x|H|x\rangle&=l^2V_{pp\sigma}+(1-l^2)V_{pp\pi}, &
\langle x|H|y\rangle&=lm\,(V_{pp\sigma}-V_{pp\pi}), &&
\end{aligned}
\label{sk}
\end{equation}
and the remaining ones follow by permuting the axes. The orbital on the left of $H$ sits on the first atom.

\subsection*{Problem 1. Elements of one bond}
Evaluate the two-centre elements for the four bonds and collect the combinations that appear when four equal contributions are added.

\textbf{Solution.} The length of $\boldsymbol\sigma_j$ is $\sqrt3$, so the direction cosines are $\sigma_{jx}/\sqrt3$, $\sigma_{jy}/\sqrt3$ and $\sigma_{jz}/\sqrt3$. Each squared cosine equals $1/3$. The element between equal $p$ orbitals is therefore the same for all four bonds, $(V_{pp\sigma}+2V_{pp\pi})/3$. The element between $x$ and $y$ is $\sigma_{jx}\sigma_{jy}(V_{pp\sigma}-V_{pp\pi})/3$. Equation \eqref{bonds} gives $\sigma_{jx}\sigma_{jy}\sigma_{jz}=1$ for every bond, hence $\sigma_{jx}\sigma_{jy}=\sigma_{jz}$. The $s$--$x$ element is $\sigma_{jx}V_{sp\sigma}/\sqrt3$. Four times these magnitudes define
\begin{equation}
V_{xx}=\tfrac43\,(V_{pp\sigma}+2V_{pp\pi}),\qquad
V_{xy}=\tfrac43\,(V_{pp\sigma}-V_{pp\pi}),\qquad
V_{sp}=\frac{4V_{sp\sigma}}{\sqrt3}.
\label{V}
\end{equation}

\subsection*{Problem 2. The Bloch Hamiltonian}
Construct the $8\times8$ Hamiltonian for a general wave vector $\mathbf k$.

\textbf{Solution.} Take Bloch sums in which an orbital centred at $\mathbf r$ has the phase $e^{i\mathbf k\cdot\mathbf r}$. An element between sublattices $A$ and $B$ is then the sum over $j$ of $e^{i\mathbf k\cdot\mathbf d_j}$ times the element of bond $j$. The signs found in Problem 1 lead to four structure factors,
\begin{equation}
g_0=\frac14\sum_j e^{i\mathbf k\cdot\mathbf d_j},\qquad
g_\alpha=\frac14\sum_j\sigma_{j\alpha}\,e^{i\mathbf k\cdot\mathbf d_j},\quad \alpha=x,y,z.
\end{equation}
Put $q_\alpha=k_\alpha a/4$. The bonds are the sign triples with product $+1$. They are selected from all eight triples by the weight $(1+\sigma_x\sigma_y\sigma_z)/2$, and the sum over each sign then gives a cosine or $i$ times a sine:
\begin{equation}
\begin{aligned}
g_0&=\cos q_x\cos q_y\cos q_z-i\sin q_x\sin q_y\sin q_z,\\
g_x&=i\sin q_x\cos q_y\cos q_z-\cos q_x\sin q_y\sin q_z,\\
g_y&=i\cos q_x\sin q_y\cos q_z-\sin q_x\cos q_y\sin q_z,\\
g_z&=i\cos q_x\cos q_y\sin q_z-\sin q_x\sin q_y\cos q_z.
\end{aligned}
\label{g}
\end{equation}
With rows $(s,x,y,z)$ on $A$ and columns $(s,x,y,z)$ on $B$, the coupling block is
\begin{equation}
M(\mathbf k)=\begin{pmatrix}
4V_{ss\sigma}g_0& V_{sp}g_x& V_{sp}g_y& V_{sp}g_z\\
-V_{sp}g_x& V_{xx}g_0& V_{xy}g_z& V_{xy}g_y\\
-V_{sp}g_y& V_{xy}g_z& V_{xx}g_0& V_{xy}g_x\\
-V_{sp}g_z& V_{xy}g_y& V_{xy}g_x& V_{xx}g_0
\end{pmatrix}.
\label{M}
\end{equation}
The full Hamiltonian is
\begin{equation}
H(\mathbf k)=\begin{pmatrix}E&M\\ M^\dagger&E\end{pmatrix},\qquad
E=\mathrm{diag}(E_s,E_p,E_p,E_p).
\end{equation}

\subsection*{Problem 3. Factorisation at $\Gamma$}
Find all eight levels at $\mathbf k=0$.

\textbf{Solution.} At $\mathbf k=0$ equation \eqref{g} gives $g_0=1$ and $g_x=g_y=g_z=0$. The block $M$ is diagonal, so each orbital on $A$ couples to its own partner on $B$. The Hamiltonian splits into four $2\times2$ matrices,
\begin{equation}
\begin{pmatrix}E_s&4V_{ss\sigma}\\4V_{ss\sigma}&E_s\end{pmatrix}
\quad\text{and, three times,}\quad
\begin{pmatrix}E_p&V_{xx}\\V_{xx}&E_p\end{pmatrix}.
\end{equation}
The eigenvectors are the sums and differences of the two partners. The levels are
\begin{equation}
E_s\pm4V_{ss\sigma}\ \text{(one state each)},\qquad
E_p\pm V_{xx}\ \text{(three states each)}.
\label{Gamma}
\end{equation}
The parameter $V_{sp\sigma}$ drops out: $s$ and $p$ do not mix at $\Gamma$.

\subsection*{Problem 4. Factorisation at $X$}
Find all eight levels at $\mathbf k=(2\pi/a)(1,0,0)$, and the $s$ weight of the lower mixed level for $V_{sp}\neq0$.

\textbf{Solution.} Here $q_x=\pi/2$ and $q_y=q_z=0$. Equation \eqref{g} gives $g_x=i$ and $g_0=g_y=g_z=0$. The surviving entries of $M$ join $s_A$ to $x_B$, $x_A$ to $s_B$, $y_A$ to $z_B$ and $z_A$ to $y_B$. The first two pairs have couplings $iV_{sp}$ and $-iV_{sp}$, the last two have $iV_{xy}$. The eigenvalues of a $2\times2$ Hermitian matrix depend on the modulus of its coupling, so each kind of pair gives its levels twice:
\begin{equation}
E_p\pm V_{xy},\qquad
E_\pm=\frac{E_s+E_p}2\pm S,\qquad
S=\sqrt{\frac{(E_p-E_s)^2}4+V_{sp}^2}.
\label{X}
\end{equation}
Each of these four levels holds two states. By the Hellmann--Feynman theorem the $s$ weight of the lower state of one pair is the derivative of its energy with respect to $E_s$:
\begin{equation}
w_s=\frac{\partial E_-}{\partial E_s}=\frac12+\frac{E_p-E_s}{4S}.
\label{ws}
\end{equation}
For $E_p>E_s$ this weight exceeds one half.

\subsection*{Problem 5. The line from $X$ to $W$}
Show that all eight bands are flat on $\mathbf k=(2\pi/a)(1,t,0)$ with $0\le t\le\frac12$.

\textbf{Solution.} Write $c=\cos(\pi t/2)$ and $b=\sin(\pi t/2)$. With $q_x=\pi/2$, $q_y=\pi t/2$ and $q_z=0$, equation \eqref{g} gives
\begin{equation}
g_0=g_y=0,\qquad g_x=ic,\qquad g_z=-b.
\end{equation}
In \eqref{M} the orbitals $(s_A,y_A)$ now couple to $(x_B,z_B)$ alone, and $(x_A,z_A)$ to $(s_B,y_B)$ alone. Let $D=\mathrm{diag}(V_{sp},V_{xy})$. In the stated order the two coupling blocks are
\begin{equation}
D\,U,\quad U=\begin{pmatrix}ic&-b\\-b&ic\end{pmatrix},
\qquad\text{and}\qquad
W\,D,\quad W=\begin{pmatrix}-ic&-b\\b&ic\end{pmatrix}.
\end{equation}
Since $c^2+b^2=1$ and the cross terms cancel, $U$ and $W$ are unitary. In the first block $U$ acts on $x_B$ and $z_B$, which share the energy $E_p$. A change of basis by $U$ leaves their on-site matrix unchanged and turns the coupling into $DUU^\dagger=D$. In the second block the same step on $x_A$ and $z_A$ gives $W^\dagger WD=D$. Both blocks become
\begin{equation}
\begin{pmatrix}E_s&V_{sp}\\V_{sp}&E_p\end{pmatrix}\oplus
\begin{pmatrix}E_p&V_{xy}\\V_{xy}&E_p\end{pmatrix}.
\end{equation}
No entry depends on $t$. The levels \eqref{X}, with their double degeneracy, therefore hold at every point from $X$ to $W$. The rotations mix $p$ orbitals among themselves, so the $s$ weight \eqref{ws} is constant along the line as well.

\subsection*{Problem 6. Contact or gap at $\Gamma$}
Let $V_{ss\sigma}<0$, $V_{xx}>0$ and $E_s+4V_{ss\sigma}<E_p-V_{xx}$. Each atom supplies four electrons. Number the bands in order of energy and find when bands 4 and 5 touch at $\Gamma$.

\textbf{Solution.} Two atoms supply eight electrons per cell, enough to fill four spin-degenerate bands. The lowest level at $\Gamma$ is the single state $E_s+4V_{ss\sigma}$. The order of the next two levels is set by
\begin{equation}
\Delta=(E_s-4V_{ss\sigma})-(E_p-V_{xx}).
\label{Delta}
\end{equation}
If $\Delta>0$, the lower $p$ triplet supplies bands 2, 3 and 4. Band 5 then lies higher by the smaller of $\Delta$ and $2V_{xx}$, which is a positive separation.

If $\Delta<0$, the upper $s$ level is band 2 and the triplet supplies bands 3, 4 and 5. If $\Delta=0$, bands 2 to 5 coincide. Bands 4 and 5 thus touch at $\Gamma$ if and only if $\Delta\le0$, that is
\begin{equation}
E_p-E_s\ \ge\ 4|V_{ss\sigma}|+V_{xx}.
\label{criterion}
\end{equation}
When this holds, no energy gap can separate the four lowest bands from the rest throughout the zone.

\subsection*{Problem 7. A model of grey tin}
Represent grey tin by a diamond-lattice model with the assumed parameters $E_s=-5.5$~eV and $E_p=1.0$~eV, measured from an arbitrary zero, and the assumed hopping energies $V_{ss\sigma}=-1.0$~eV, $V_{sp\sigma}=1.7$~eV, $V_{pp\sigma}=2.7$~eV and $V_{pp\pi}=-0.6$~eV. Each atom supplies four electrons. Find the levels at $\Gamma$, at $X$ and at $W$, and decide whether the model has a gap above its four lowest bands.

\textbf{Solution.} Equation \eqref{V} gives
\begin{equation}
V_{xx}=2.00\ \text{eV},\qquad
V_{xy}=4.40\ \text{eV},\qquad
V_{sp}=3.93\ \text{eV}.
\end{equation}
Inserting these in \eqref{Gamma} and \eqref{X} gives the levels below, in ascending order at each point.

\begin{center}
\begin{tabular}{llcc}
Point & Level & Energy (eV) & States\\ \hline
$\Gamma$ & $E_s+4V_{ss\sigma}$ & $-9.50$ & 1\\
$\Gamma$ & $E_s-4V_{ss\sigma}$ & $-1.50$ & 1\\
$\Gamma$ & $E_p-V_{xx}$ & $-1.00$ & 3\\
$\Gamma$ & $E_p+V_{xx}$ & $3.00$ & 3\\ \hline
$X$, $W$ & $E_-$ & $-7.35$ & 2\\
$X$, $W$ & $E_p-V_{xy}$ & $-3.40$ & 2\\
$X$, $W$ & $E_+$ & $2.85$ & 2\\
$X$, $W$ & $E_p+V_{xy}$ & $5.40$ & 2\\
\end{tabular}
\end{center}

The conditions of Problem 6 are met, and \eqref{Delta} gives $\Delta=-0.500$~eV. The upper $s$ level lies below the lower $p$ triplet. Criterion \eqref{criterion} is fulfilled, so bands 4 and 5 touch at $\Gamma$ and the model has no gap above its four lowest bands.

At $X$ the four lowest states fill the levels $E_-$ and $E_p-V_{xy}$. Bands 4 and 5 are separated there by
\begin{equation}
E_+-(E_p-V_{xy})=6.25\ \text{eV},
\end{equation}
and by Problem 5 this separation is the same at every point up to $W$. The $s$ weight of the lowest level on this line is $w_s=0.819$.

With the other parameters fixed, $\Delta$ vanishes at
\begin{equation}
|V_{ss\sigma}|=\frac{E_p-E_s-V_{xx}}4=1.12\ \text{eV}.
\end{equation}
A larger $|V_{ss\sigma}|$ makes $\Delta$ positive and separates bands 4 and 5 at $\Gamma$. The contact in this model is therefore set by the competition between the atomic splitting $E_p-E_s$ and the hopping sum $4|V_{ss\sigma}|+V_{xx}$.